# Why stacking-fault dechannelling is nearly energy independent for an aligned beam: a program that tests the result

```python
"""
Result under test: a sudden sideways shift s of the channelling planes changes
the transverse energy of an ion by U(x-s)-U(x), whatever its energy E. For an
aligned beam the dechannelled fraction then depends on depth z and E only
through z/sqrt(E), and its phase-mixed value does not depend on E.
Symbols: x distance from the middle of the wide channel (nm), U planar
potential (eV, zero at x=0), slope dx/dz (rad), E ion energy (eV),
E_c transverse energy at which an ion in a wide channel reaches distance x_c
from a plane. Only wide channels are counted, although narrow gaps also hold
ions that stay farther than x_c from a plane. An ion is called dechannelled if
it starts in a wide channel and has more than E_c after the fault. This is a
gross loss: ions that the shifted channels capture are not subtracted.
Example: He ions between {10-10} planes of Mg, crossing a basal fault.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.stats import norm

# ---------- inputs: rough typical values for magnesium at room temperature
a_lat, c_lat = 0.321, 0.521          # nm
u_th = 0.014                        # nm, one-dimensional rms vibration
Z1, Z2 = 2, 12
energies = [1e6, 2e6, 4e6]           # eV
x_c = 2 * u_th                       # closest allowed approach to a plane
I_mean = 156.0                       # eV, rough mean excitation energy

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
M_ion = sc.physical_constants["alpha particle mass"][0]
screen = 0.5 * (3 * np.pi / 4) ** (2 / 3) * a0 * Z2 ** (-1 / 3)
D = a_lat * np.sqrt(3) / 2           # repeat distance of {10-10} planes
shift = D / 3
areal = 1 / (a_lat * c_lat)          # atoms per nm^2 in each plane
alpha = np.array([0.10, 0.55, 0.35])  # Moliere screening function
beta = np.array([6.0, 1.2, 0.3])

# ---------- planar potential as a Fourier series with thermal smearing
G = 2 * np.pi * np.arange(1, 41) / D
kappa = beta / screen
plane_ft = 2 * np.pi * Z1 * Z2 * e2 * screen * areal * sum(
    al / be * 2 * k / (k**2 + G**2) for al, be, k in zip(alpha, beta, kappa))
coef = (2 / D) * plane_ft * np.exp(-(G * u_th)**2 / 2) * 2 * np.cos(G * D / 3)


def U(x):
    x = np.asarray(x, float)
    total = np.zeros_like(x)
    for g, cf in zip(G, coef):
        total -= 2 * cf * np.sin(g * x / 2)**2
    return total


def U_slope(x):
    return sum(-cf * g * np.sin(g * x) for g, cf in zip(G, coef))


# Test: same potential from the screened Coulomb law by direct integration
r = np.linspace(0, 1.6, 160001)
phi = sum(al * np.exp(-be * r / screen) for al, be in zip(alpha, beta))
cum = cumulative_trapezoid(phi, r, initial=0)
tail = 2 * np.pi * Z1 * Z2 * e2 * areal * (cum[-1] - cum)
t = np.linspace(-6 * u_th, 6 * u_th, 2401)
gauss = np.exp(-t**2 / (2 * u_th**2))
gauss /= gauss.sum()


def U_direct(x):
    return sum(np.sum(gauss * np.interp(abs(x - m * D - sg * D / 3 - t), r, tail))
               for m in range(-4, 5) for sg in (-1, 1))


for point in (0.03, 0.06, D / 3, D / 2):
    assert abs(U_direct(point) - U_direct(0.0) - U(point)) < 0.01

# Test: shift of the planes from explicit sites of a faulted hcp stack
site = {"A": np.array([0, 0]), "B": np.array([a_lat / 2, a_lat / (2 * 3**0.5)]),
        "C": np.array([0, a_lat / 3**0.5])}
cell = np.array([[a_lat, 0], [-a_lat / 2, a_lat * 3**0.5 / 2]])


def plane_sixths(letters, axis, spacing):
    found = set()
    for letter in letters:
        for i in range(-2, 3):
            for j in range(-2, 3):
                h = 6 * (site[letter] + i * cell[0] + j * cell[1])[axis] / spacing
                assert abs(h - round(h)) < 1e-9
                found.add(int(round(h)) % 6)
    return found


stack = "ABABABCBCBCB"
upper = plane_sixths(stack[:5], 1, D)
lower = plane_sixths(stack[-5:], 1, D)
assert upper != lower and lower == {(h + 2) % 6 for h in upper}
assert plane_sixths(stack[:5], 0, a_lat / 2) == plane_sixths(
    stack[-5:], 0, a_lat / 2)        # {11-20} planes do not shift

A_c = D / 3 - x_c
E_c = float(U(A_c))
U_narrow = float(U(D / 2))
U_top = float(U(D / 3))
assert 0 < E_c < U_narrow < U_top

# ---------- phase-mixed dechannelled fraction
theta = (np.arange(600) + 0.5) / 600 * np.pi - np.pi / 2


def mixed_table(a_max, e_max, n=400):
    amp = (np.arange(n) + 0.5) / n * a_max
    x = amp[:, None] * np.sin(theta)
    e0 = U(amp)[:, None]
    kinetic = e0 - U(x)
    weight = amp[:, None] * np.cos(theta) / np.sqrt(kinetic)
    alive = kinetic + U(x - shift) < e_max
    return amp, e0[:, 0], 1 - (weight * alive).sum(1) / weight.sum(1), weight.sum(1)


amp, e_tab, chi_tab, period_tab = mixed_table(A_c, E_c)
chi_mixed = chi_tab.mean()           # aligned beam enters uniformly in x
chi_choice = []
for factor in (1.5, 2.5):
    a_alt = D / 3 - factor * u_th
    chi_choice.append(mixed_table(a_alt, float(U(a_alt)))[2].mean())

# Filled channel: overlap of phase-space areas, checked by summing over orbits
xf = (np.arange(20000) + 0.5) / 20000 * 2 * A_c - A_c
room = np.sqrt(np.clip(E_c - U(xf), 0, None))
room_after = np.sqrt(np.clip(E_c - np.maximum(U(xf), U(xf - shift)), 0, None))
chi_filled = 1 - room_after.sum() / room.sum()
orbit_weight = period_tab * U_slope(amp)
assert abs(np.sum(orbit_weight * chi_tab) / orbit_weight.sum() - chi_filled) < 0.005

# ---------- trajectories of an aligned beam at each energy
grid = np.linspace(0, D, 8193)
U_grid, F_grid = U(grid), U_slope(grid)


def look(table, x):
    return np.interp(np.mod(x, D), grid, table)


n_ion, every, depth = 1000, 20, 8000
x_in = (np.arange(n_ion) + 0.5) / n_ion * 2 * A_c - A_c


def track(E):
    x, p = x_in.copy(), np.zeros(n_ion)
    xs, ps = [x.copy()], [p.copy()]
    force = look(F_grid, x)
    for step in range(1, depth + 1):             # steps of 1 nm
        p -= force / (4 * E)
        x += p
        force = look(F_grid, x)
        p -= force / (4 * E)
        if step % every == 0:
            xs.append(x.copy())
            ps.append(p.copy())
    return np.array(xs), np.array(ps)


def cross(x, p, E, width, steps, gradual):
    """Pass the fault with a finite width: mixed potentials or sliding planes."""
    x, p, dz = x.copy(), p.copy(), width / steps
    for i in range(steps):
        f = (i + 0.5) / steps
        x += p * dz / 2
        if gradual:
            force = look(F_grid, x - shift * (1 - np.cos(np.pi * f)) / 2)
        else:
            force = (1 - f) * look(F_grid, x) + f * look(F_grid, x - shift)
        p -= force * dz / (2 * E)
        x += p * dz / 2
    return E * p**2 + look(U_grid, x - shift)


spread_len = 150.0                   # nm, length of the gradual shift
curvature = -np.sum(coef * G**2)
curves, wave, late, near, at60 = [], [], [], [], []
thin, slow, jump_err, jump_rms = [], [], [], []
for E in energies:
    xs, ps = track(E)
    after = E * ps**2 + look(U_grid, xs - shift)
    curve = (after > E_c).mean(1)
    curves.append(curve)
    late.append(curve[25:].mean())               # faults at 500 to 8000 nm
    near.append(curve[5:26].mean())              # faults at 100 to 500 nm
    at60.append(curve[3])                        # one fault at 60 nm
    lam = 2 * np.pi * np.sqrt(2 * E / curvature)
    wave.append(lam)
    z10 = every * np.arange(10)
    assert np.max(abs(xs[:10, 520] / x_in[520] - np.cos(2 * np.pi * z10 / lam))) < 0.03
    xq, pq = xs[25::4], ps[25::4]
    jump = look(U_grid, xq - shift) - look(U_grid, xq)
    end = cross(xq, pq, E, c_lat, 10, False)
    real_jump = end - E * pq**2 - look(U_grid, xq)
    jump_rms.append(np.sqrt(np.mean(jump**2)))
    jump_err.append(np.sqrt(np.mean((real_jump - jump)**2)))
    sudden_same = (E * pq**2 + look(U_grid, xq - shift) > E_c).mean()
    thin.append((end > E_c).mean() - sudden_same)
    slow.append((cross(xq, pq, E, spread_len, 150, True) > E_c).mean())

scaling_gap = np.max(abs(curves[0][:51] - curves[2][:101:2]))
assert scaling_gap < 0.02                        # depends on z/sqrt(E) only
assert max(abs(v - chi_mixed) for v in late) < 0.015
assert max(near) - min(near) < 0.05
assert max(at60) - min(at60) > 0.05              # one shallow fault: E matters
assert all(er < 0.05 * rm for er, rm in zip(jump_err, jump_rms))
assert jump_err[0] > jump_err[1] > jump_err[2]
assert max(abs(v) for v in thin) < 0.02
assert slow[2] - slow[0] > 0.2                   # gradual shift: E matters


# ---------- beam divergence and tilt: gross loss as a share of the whole beam
def beam_share(E, tilt, sigma):
    psi = tilt + sigma * norm.ppf((np.arange(400) + 0.5) / 400)
    e0 = U(x_in)[:, None] + E * psi**2
    held = e0 < E_c
    lost = np.where(held, np.interp(e0, e_tab, chi_tab), 0)
    return lost.mean() * 2 * A_c / D


sigma, tilt = 0.3e-3, 1.5e-3
aligned_share = chi_mixed * 2 * A_c / D
div_share = [beam_share(E, 0, sigma) for E in energies]
tilt_share = [beam_share(E, tilt, 0) for E in energies]
assert abs(div_share[2] / div_share[0] - 1) < 0.03
assert abs(tilt_share[2] / tilt_share[0] - 1) > 0.10

# ---------- size of neglected scattering and slowing over 500 nm
n_atom = 2 / (a_lat**2 * c_lat * np.sqrt(3) / 2)
n_val = 2 * n_atom
hbar2_m = sc.hbar**2 / sc.m_e / sc.e * 1e18      # eV nm^2
plasmon = np.sqrt(4 * np.pi * n_val * e2 * hbar2_m)
heating, loss = [], []
for E in energies:
    mv2 = 2 * E * sc.m_e / M_ion
    pref = 4 * np.pi * e2**2 * Z1**2 / mv2
    stop_val = pref * n_val * np.log(2 * mv2 / plasmon)
    heating.append(500 * stop_val * sc.m_e / M_ion / 2)
    loss.append(500 * pref * Z2 * n_atom * np.log(2 * mv2 / I_mean) / E)


def row(values, form):
    return ", ".join(format(v, form) for v in values)


print(f"Mg lattice constants a, c (rough): {a_lat}, {c_lat} nm")
print(f"thermal amplitude (rough): {u_th} nm; x_c: {x_c:.3f} nm")
print(f"Thomas-Fermi screening length: {screen:.4f} nm")
print(f"plane repeat D: {D:.4f} nm; fault shift s: {shift:.4f} nm")
print(f"wide gap: {2*D/3:.4f} nm; narrow gap: {D/3:.4f} nm")
print(f"largest channelled amplitude A_c: {A_c:.4f} nm")
print(f"threshold E_c: {E_c:.2f} eV")
print(f"U at middle of narrow gap: {U_narrow:.2f} eV; on a plane: {U_top:.2f} eV")
print(f"part of beam in wide channels at entry, aligned: {2*A_c/D:.4f}")
print("Lists below are for ion energies (MeV):", row([E/1e6 for E in energies], ".0f"))
print("critical angle sqrt(E_c/E) (mrad):",
      row([1e3*np.sqrt(E_c/E) for E in energies], ".2f"))
print("small-oscillation wavelength (nm):", row(wave, ".1f"))
print("rms jump of transverse energy (eV):", row(jump_rms, ".2f"))
print("rms error of sudden jump, fault 0.521 nm thick (eV):", row(jump_err, ".3f"))
print("Fraction of wide-channel ions left above the threshold by the fault:")
print(f"  phase-mixed integral, any energy: {chi_mixed:.4f}")
print("  trajectories, faults at 500-8000 nm:", row(late, ".4f"))
print("  trajectories, faults at 100-500 nm:", row(near, ".4f"))
print("  trajectories, one fault at 60 nm:", row(at60, ".4f"))
print(f"  fault at the surface (zero depth): {curves[0][0]:.4f}")
print(f"  largest gap, 1 MeV at z against 4 MeV at 2z: {scaling_gap:.4f}")
print("  change from fault thickness 0.521 nm:", row(thin, ".4f"))
print(f"  same shift spread over {spread_len:.0f} nm:", row(slow, ".4f"))
print(f"  filled channel, any energy: {chi_filled:.4f}")
print("  phase-mixed with x_c = 1.5 and 2.5 amplitudes:", row(chi_choice, ".4f"))
print("Share of whole beam lost from wide channels (captures not subtracted):")
print(f"  perfectly aligned, any energy: {aligned_share:.4f}")
print(f"  rms divergence {sigma*1e3:.1f} mrad:", row(div_share, ".4f"))
print(f"  tilt {tilt*1e3:.1f} mrad:", row(tilt_share, ".4f"))
print("E*psi^2 for the divergence (eV):", row([E*sigma**2 for E in energies], ".2f"))
print("E*psi^2 for the tilt (eV):", row([E*tilt**2 for E in energies], ".2f"))
print("Neglected effects over 500 nm of path:")
print("  transverse heating by valence electrons, upper estimate (eV):",
      row(heating, ".2f"))
print("  relative energy loss, rough (%):", row([100*v for v in loss], ".1f"))
print("checks complete")
```

Output:

```
Mg lattice constants a, c (rough): 0.321, 0.521 nm
thermal amplitude (rough): 0.014 nm; x_c: 0.028 nm
Thomas-Fermi screening length: 0.0205 nm
plane repeat D: 0.2780 nm; fault shift s: 0.0927 nm
wide gap: 0.1853 nm; narrow gap: 0.0927 nm
largest channelled amplitude A_c: 0.0647 nm
threshold E_c: 12.96 eV
U at middle of narrow gap: 16.10 eV; on a plane: 24.23 eV
part of beam in wide channels at entry, aligned: 0.4652
Lists below are for ion energies (MeV): 1, 2, 4
critical angle sqrt(E_c/E) (mrad): 3.60, 2.55, 1.80
small-oscillation wavelength (nm): 125.8, 177.9, 251.6
rms jump of transverse energy (eV): 18.72, 18.74, 18.71
rms error of sudden jump, fault 0.521 nm thick (eV): 0.162, 0.115, 0.081
Fraction of wide-channel ions left above the threshold by the fault:
  phase-mixed integral, any energy: 0.8832
  trajectories, faults at 500-8000 nm: 0.8833, 0.8832, 0.8834
  trajectories, faults at 100-500 nm: 0.8780, 0.8845, 0.8719
  trajectories, one fault at 60 nm: 0.7170, 0.9260, 1.0000
  fault at the surface (zero depth): 0.7170
  largest gap, 1 MeV at z against 4 MeV at 2z: 0.0020
  change from fault thickness 0.521 nm: -0.0001, -0.0001, 0.0000
  same shift spread over 150 nm: 0.0222, 0.1958, 0.4626
  filled channel, any energy: 0.8193
  phase-mixed with x_c = 1.5 and 2.5 amplitudes: 0.8107, 0.9392
Share of whole beam lost from wide channels (captures not subtracted):
  perfectly aligned, any energy: 0.4109
  rms divergence 0.3 mrad: 0.4090, 0.4070, 0.4026
  tilt 1.5 mrad: 0.3476, 0.2992, 0.2097
E*psi^2 for the divergence (eV): 0.09, 0.18, 0.36
E*psi^2 for the tilt (eV): 2.25, 4.50, 9.00
Neglected effects over 500 nm of path:
  transverse heating by valence electrons, upper estimate (eV): 4.39, 2.58, 1.49
  relative energy loss, rough (%): 12.3, 4.8, 1.6
checks complete
```
